# Nearest-neighbour donor–acceptor pairing in a compensated semiconductor

## Problem

A zincblende crystal contains donors on one sublattice and acceptors on the other, each at density $N=10^{19}\ \mathrm{cm^{-3}}$. Each sublattice has $N_s=2.2\times10^{22}$ sites per $\mathrm{cm^3}$. A donor and an acceptor on neighbouring sites form a pair, and a given dopant has four neighbouring sites where its partner can sit. Bringing two isolated, distant dopants together releases the binding energy $E_b=0.5$ eV. What fraction $x$ of the donors is paired in equilibrium at $T=900$ K?

Use this model:

- The dopants can move, each on its own sublattice, until equilibrium is reached.
- A dopant has at most one partner.
- Unpaired dopants do not interact.
- Pairing does not change the vibrational entropy.

Since the two densities are equal, $x$ is also the paired fraction of the acceptors.

## Hints

1. Energy favours pairs, while the number of arrangements favours separate dopants. Count the arrangements with a given number of pairs.
2. A pair is placed by choosing a donor site and one of four directions. Two separate dopants are placed by choosing two sites independently.
3. Minimise the free energy with respect to the number of pairs. The result is a law of mass action.
4. Both species are used up by pairing, so the free density enters squared. Solve the full quadratic: the paired fraction need not be small.

## Solution

**Counting.** Take a volume with $M$ sites on each sublattice, $n$ donors and $n$ acceptors, with $n\ll M$. Let $p$ be the number of pairs. There are $4M$ ways to place one pair and $M$ ways to place one free dopant. Dopants of one kind are interchangeable, and so are pairs, so we divide by factorials:

$$
W(p)=\frac{(4M)^p}{p!}\left[\frac{M^{\,n-p}}{(n-p)!}\right]^2 .
$$

Sites blocked by other dopants are neglected, which is justified by the small occupation $n/M=N/N_s=4.5\times10^{-4}$.

**Minimising the free energy.** Measured from fully separated dopants,

$$
F(p)=-pE_b-kT\ln W(p).
$$

For large $p$ and $n-p$, Stirling's formula gives $d\ln p!/dp\simeq\ln p$ and $d\ln (n-p)!/dp\simeq-\ln(n-p)$. Therefore

$$
\frac{d\ln W}{dp}=\ln(4M)-2\ln M-\ln p+2\ln(n-p)
=\ln\frac{4(n-p)^2}{Mp}.
$$

Setting $dF/dp=0$ gives

$$
\ln\frac{Mp}{4(n-p)^2}=\frac{E_b}{kT}
\quad\Longrightarrow\quad
\frac{p}{(n-p)^2}=\frac4M e^{E_b/kT}.
$$

This is a minimum, because $d^2F/dp^2=kT[1/p+2/(n-p)]>0$.

Now put $p=xn$ and $n/M=N/N_s$. One factor of $n$ remains on the right:

$$
\boxed{\frac{x}{(1-x)^2}=\kappa,\qquad
\kappa=\frac{4N}{N_s}e^{E_b/kT}}
$$

The factor $4N/N_s$ is the average number of acceptors next to a donor under random placement. The Boltzmann factor strengthens this small chance.

**Solving for the fraction.** Expanding $x=\kappa(1-2x+x^2)$ gives

$$
\kappa x^2-(2\kappa+1)x+\kappa=0 .
$$

The discriminant is $(2\kappa+1)^2-4\kappa^2=4\kappa+1$. The product of the roots is 1, so one root lies below 1 and the other above it. A fraction requires the smaller:

$$
x=\frac{2\kappa+1-\sqrt{4\kappa+1}}{2\kappa}
=\frac{2\kappa}{2\kappa+1+\sqrt{4\kappa+1}} .
$$

The second form follows on multiplying numerator and denominator by $2\kappa+1+\sqrt{4\kappa+1}$, since the numerator becomes $(2\kappa+1)^2-(4\kappa+1)=4\kappa^2$. It avoids subtracting nearly equal numbers when $\kappa$ is small.

**Numbers.** At 900 K, $kT=0.07756$ eV, so $E_b/kT=6.447$ and $e^{E_b/kT}=630.8$. Then

$$
\kappa=4\,\frac{10^{19}}{2.2\times10^{22}}\,(630.8)=1.147,
$$

$$
x=\frac{2.294}{3.294+\sqrt{5.588}}=0.405 .
$$

**About 41% of the donors are paired in this model.** The pair density is $4.05\times10^{18}\ \mathrm{cm^{-3}}$, leaving $5.95\times10^{18}\ \mathrm{cm^{-3}}$ free donors and as many free acceptors. Although $E_b$ exceeds $6kT$, most dopants remain free because a separated partner has so many more sites available.

**Limits and sensitivity.** For $\kappa\ll1$, $x\simeq\kappa$. For $\kappa\gg1$, $x$ approaches 1 and $1-x\simeq\kappa^{-1/2}$. To find the response to the inputs, differentiate $\ln x-2\ln(1-x)=\ln\kappa$ with respect to $E_b$ at fixed $T$ and $N$:

$$
\left(\frac1x+\frac2{1-x}\right)\frac{dx}{dE_b}=\frac1{kT}
\quad\Longrightarrow\quad
\frac{dx}{dE_b}=\frac{x(1-x)}{(1+x)kT}=2.21\ \mathrm{eV^{-1}} .
$$

Since $\kappa$ depends on temperature through $E_b/kT$,

$$
\frac{dx}{dT}=-\frac{E_b}{T}\frac{dx}{dE_b}=-1.23\times10^{-3}\ \mathrm{K^{-1}} .
$$

Heating by 10 K near 900 K thus lowers $x$ by about 0.012.

**A test of the counting.** A Monte Carlo calculation placed 25 donors and 25 acceptors on an explicit periodic lattice with 54 872 sites per sublattice. It used the contact energy and the one-partner rule, without the formula for $W$. At 900 K it gave $x=0.4094$ with standard error $0.0022$; the law at that dopant density gives $0.4058$.

A small excess is expected from the finite number of dopants. The probability $P(p)$ of $p$ pairs obeys

$$
\frac{P(p)}{P(p-1)}=\frac{4e^{E_b/kT}}{M}\frac{(n-p+1)^2}{p}.
$$

Multiplying by $pP(p-1)$ and summing over $p$ gives $\langle p\rangle=(4e^{E_b/kT}/M)\langle(n-p)^2\rangle$. With $x_p=p/n$, this becomes

$$
\langle x_p\rangle=\kappa\left[(1-\langle x_p\rangle)^2+\mathrm{var}(x_p)\right].
$$

The curvature of $F$ gives $\mathrm{var}(x_p)\simeq x(1-x)/[(1+x)n]=0.0069$. To first order, the mean rises by $\kappa\,\mathrm{var}(x_p)/[1+2\kappa(1-x)]\simeq0.003$, which accounts for the difference within the sampling error.

**Why the one-partner rule matters.** A donor has six ways to hold two acceptors on its four neighbouring sites. Let $U$ be the repulsion between those acceptors and $n_f=(1-x)N$ the free acceptor density. At low density, the ratio of such triples to pairs is

$$
\frac{6(n_f/N_s)^2e^{(2E_b-U)/kT}}{4(n_f/N_s)e^{E_b/kT}}
=\frac32\frac{n_f}{N_s}e^{(E_b-U)/kT}.
$$

With $U=0$ this is roughly 0.26, using the free density from the one-partner law, so contact binding alone would not justify the rule. In fact the dopants would then cluster without limit: a solid of donors and acceptors binds $4E_b$ per pair, and $(n_f/N_s)^2=7\times10^{-8}$ far exceeds $e^{-4E_b/kT}=6\times10^{-12}$. For charged acceptors in a medium of relative permittivity 13, $U=0.277$ eV at their separation of 0.401 nm. The ratio then falls to the order of 1% (0.007 with the free density used here). Acceptors holding two donors give the same estimate.

## Comparison with a real crystal

The site density corresponds to a cubic lattice constant of about 0.57 nm, close to that of GaAs, and 900 K lies in the range used for the vapour-phase growth of GaAs. Equal donor and acceptor densities of $10^{19}\ \mathrm{cm^{-3}}$ are far from a usual doped layer, where one type is meant to dominate. With a rough permittivity of 13, the Coulomb energy at the 0.245 nm bond length is 0.45 eV. This makes 0.5 eV plausible, though a continuum permittivity is doubtful at that distance.

The result is sensitive to the binding free energy. Changing $E_b$ to 0.45 or 0.55 eV changes $x$ to 0.30 or 0.51. A pairing entropy of $-k$ or $+k$ per pair gives 0.24 or 0.57. Pairs on the next donor–acceptor shell also compete: it has 12 sites at 0.470 nm and an estimated binding of 0.236 eV. Their number relative to nearest pairs is

$$
r=\frac{12e^{0.236\,\mathrm{eV}/kT}}{4e^{0.5\,\mathrm{eV}/kT}}\simeq0.10 .
$$

The total paired fraction $s=x(1+r)$ then obeys $s/(1-s)^2=\kappa(1+r)$, which gives $x=0.38$ for nearest neighbours. This counts only one further shell. Adding more distant shells with the unscreened energy keeps lowering $x$ without converging (0.37 out to 0.7 nm, 0.31 out to 1.43 nm, 0.23 out to 2.5 nm), so the long-range attraction must be treated with screening, as in Variation 2.

A failure to reach equilibrium can change the result far more than the corrections above. Dopants placed at random and unable to move would have a paired fraction of $1-(1-N/N_s)^4=0.0018$. To estimate the mobility needed, let $D$ be the relative diffusivity of a donor and an acceptor, $b$ the bond length, and $l_B=1.43$ nm the distance at which their Coulomb energy equals $kT$. For steady diffusion in the attraction $-kT\,l_B/r$, the capture rate is $4\pi DRN$, with

$$
\frac1R=\int_b^\infty\frac{e^{-l_B/r}}{r^2}\,dr
=\frac{1-e^{-l_B/b}}{l_B},\qquad R=1.43\ \mathrm{nm}.
$$

Setting the initial capture time $1/(4\pi DRN)$ to one hour requires $D\simeq1.5\times10^{-17}\ \mathrm{cm^2/s}$. This neglects screening. With the screening length of 1.67 nm that applies when all dopants are free (see Variation 2), $R$ falls to 0.89 nm and the same estimate gives $D\simeq2.5\times10^{-17}\ \mathrm{cm^2/s}$, so only the order of magnitude is meaningful. If diffusion is much slower, the pair population reflects how the dopants were incorporated at the surface.

## Variation 1: half pairing

**At what temperature is half of each species paired, with $N$ and $E_b$ unchanged? At 900 K, what density would do the same?**

Half pairing means $\kappa=(1/2)/(1/2)^2=2$. Hence $e^{E_b/kT}=N_s/(2N)$, and

$$
T_{1/2}=\frac{E_b}{k\ln[N_s/(2N)]}
=\frac{0.5\ \mathrm{eV}}{k\ln1100}=829\ \mathrm{K}.
$$

At fixed temperature $\kappa$ is proportional to $N$, so the required density is

$$
N_{1/2}=\frac{2}{1.147}\times10^{19}\ \mathrm{cm^{-3}}
=1.74\times10^{19}\ \mathrm{cm^{-3}}
$$

of each species. Cooling raises the paired fraction only while the dopants can still rearrange.

## Variation 2: attraction among the free ions

**Estimate $x$ when the unpaired dopants are mobile ions that attract opposite charges and repel like ones.**

Each free ion gathers a cloud of opposite charge, which lowers its energy. A neutral pair largely loses this advantage, so pairing becomes less favourable. In linearised Debye–Hückel theory, the potential around an ion of charge $q$ satisfies $(r\phi)''=r\phi/\lambda^2$ outside a closest-approach distance $d$. With permittivity $\epsilon$ and total free-ion density $2N(1-x)$,

$$
\lambda^2=\frac{\epsilon kT}{2N(1-x)e^2}.
$$

The decaying solution is $\phi=Ae^{-(r-d)/\lambda}/r$. Gauss's law at $r=d$ requires $\phi'(d)=-q/(4\pi\epsilon d^2)$, so

$$
A\left(\frac1{\lambda d}+\frac1{d^2}\right)=\frac{q}{4\pi\epsilon d^2}
\quad\Longrightarrow\quad
A=\frac{q}{4\pi\epsilon}\frac{\lambda}{\lambda+d}.
$$

Subtracting the ion's own potential $q/(4\pi\epsilon d)$ from $\phi(d)=A/d$ leaves the cloud's contribution, $-q/[4\pi\epsilon(\lambda+d)]$. Charging the ion from zero at fixed $\lambda$ gives half of $q$ times this potential. The donor and acceptor together therefore lose $e^2/[4\pi\epsilon(\lambda+d)]$ on pairing, if the pair's remaining dipole interaction is neglected. Dividing by $kT$ gives

$$
\kappa'=\kappa\exp\left(-\frac{l_B}{\lambda+d}\right).
$$

Take $d=0.470$ nm, the next-shell distance. Since $\lambda$ depends on $x$, the equations are solved together, giving $\lambda=2.01$ nm. The correction factor is $e^{-1.428/2.477}=0.562$, so $\kappa'=0.645$ and

$$
x=\frac{1.289}{2.289+\sqrt{3.578}}=0.31 .
$$

This is an estimate: at $r=d$ the interaction energy is about $2.5kT$, whereas linearisation assumes an energy well below $kT$. The choice of $d$ matters modestly: $x$ runs from 0.30 to 0.33 as $d$ goes from 0.245 to 1.0 nm. The next-shell attraction is already partly included here, so the shift from 0.41 to 0.38 found above must not be added.

Treating the dopants as ions is consistent with rough GaAs parameters (gap 1.1 eV at 900 K, carrier masses 0.067 and 0.5 electron masses, donor and acceptor depths 0.006 and 0.03 eV). For exactly equal donor and acceptor densities they give neutral fractions below 1% and an intrinsic carrier density near $8\times10^{15}\ \mathrm{cm^{-3}}$. Charge neutrality including the neutral dopants shifts the carriers to about $4\times10^{15}$ electrons and $2\times10^{16}$ holes per $\mathrm{cm^3}$, still too few to add much screening. The isolated donor level is only a rough stand-in at this density, because its Bohr radius of about 10 nm exceeds both the dopant spacing and $\lambda$. The numerical output lists the values used here.

## Calculated quantities

```
Donor density = acceptor density: 1.0e+19 cm^-3
Sites per sublattice: 2.2e+22 cm^-3
Orientations: 4
Binding energy: 0.50 eV
Temperature: 900 K
kT: 0.07756 eV
Eb/kT: 6.4470
Boltzmann factor: 630.8
Mass-action constant: 1.1469e-19 cm^3
kappa: 1.1469
Paired fraction x: 0.4054
Pair density: 4.054e+18 cm^-3
Free donor density: 5.946e+18 cm^-3
Monte Carlo sites per sublattice: 54872
Monte Carlo donors: 25
900 K: Monte Carlo x, error, law: 0.4094, 0.0022, 0.4058
1100 K: Monte Carlo x, error, law: 0.2201, 0.0023, 0.2178
dx/dEb: 2.212 per eV
dx/dT: -1.229e-03 per K
Half-pairing temperature: 828.5 K
x at Eb = 0.45, 0.55 eV: 0.297, 0.515
x for entropy change -k, +k: 0.242, 0.572
Rough relative permittivity: 13.0
Lattice constant from site density: 0.5665 nm
Bond length: 0.2453 nm
Coulomb energy at bond length: 0.452 eV
Coulomb length l_B: 1.428 nm
Self-consistent Debye length: 2.007 nm
Debye-Hueckel factor on constant: 0.562
x with Debye-Hueckel correction: 0.308
Next-shell distance: 0.4697 nm
Next-shell sites: 12
Next-shell Coulomb energy: 0.236 eV
Next-shell/nearest pair ratio: 0.099
Nearest x with next-shell species: 0.384
Like-dopant distance in triple: 0.4006 nm
Like-charge repulsion in triple: 0.277 eV
Triple/pair ratio with repulsion: 0.0072
Triple/pair ratio without repulsion: 0.256
Rough gap at 900 K: 1.1 eV
Rough electron, hole masses: 0.067, 0.5 m_e
Rough donor, acceptor depths: 0.006, 0.03 eV
Intrinsic carrier density: 8.49e+15 cm^-3
Neutral donor, acceptor fractions: 0.0081, 0.0011
Coulomb capture radius: 1.432 nm
Time allowed for pairing: 3600 s
Relative diffusivity needed: 1.54e-17 cm^2/s
Paired fraction by random placement: 0.00182
```
